Tuning a hybrid functional's exchange fraction on the silyl radical

A silicon atom at an oxide interface that has lost one of its four neighbours keeps an unpaired electron in a dangling orbital. Whether this defect traps a hole depends on how the energy needed to remove that electron compares with the energy needed to remove one from the valence band. The smallest molecule with the same feature is the silyl radical, SiH3: three bonds, one unpaired electron, and no host crystal.

A density-functional calculation offers two answers for the removal energy. One is minus the highest occupied eigenvalue ε of the radical. The other is the difference of two total energies,

I = E(SiH3+) − E(SiH3),

with the cation held at the radical's geometry, so that the ionisation is vertical. With a hybrid containing one quarter Hartree–Fock exchange the first answer is 6.38 eV and the second is 8.96 eV. A scheme that simply reads the defect level from the eigenvalue is therefore in conflict, by 2.58 eV, with the total energies of the same functional. The design question is which feature of the functional causes the conflict, and whether its one free parameter can remove it.

**The functional and the quantity to be removed**

The exchange-correlation energy of the global hybrid is

E_xc = a E_x^HF + (1 − a) E_x^PBE + E_c^PBE.

The fraction a is the same at all distances, in both charge states and for both spins. E_x^HF is evaluated with the orbitals of the self-consistent hybrid calculation, and the orbitals of the two spins may differ. All quantities below depend on a, which is written out only where it varies. The mismatch is

J(a) = ε(a) + I(a).

It is positive when the eigenvalue is too shallow, as at a = 0.25.

To connect an eigenvalue with an energy difference, let the frontier orbital φ hold n electrons, with n = 0 for the cation and n = 1 for the radical. The other orbitals keep their integer occupations. The energy is then a function E(n), with a contribution from the explicit occupation and one from the change of the orbitals.

Let f_i be the occupations and h the self-consistent one-electron operator of the spin concerned, with h φ_i = ε_i φ_i. A small change of the real orbitals changes the energy by

δE = Σ_i 2 f_i ⟨δφ_i|h|φ_i⟩ = Σ_i f_i ε_i δ⟨φ_i|φ_i⟩ = 0,

because the orbitals stay normalised. Only the explicit dependence on n survives. For the one-electron terms it gives the expectation value in φ. The Hartree–Fock exchange energy of one spin is

E_x^HF = −½ Σ_ij f_i f_j K_ij,

where K_ij is the exchange integral of orbitals i and j. Differentiation with respect to the occupation of φ acts on either factor f, which cancels the ½ and leaves −Σ_j f_j K_φj. This is the expectation value of the exchange operator in φ. The Hartree term works in the same way, and the PBE terms give the expectation value of their potential by the chain rule. Together,

dE/dn = ⟨φ|h|φ⟩ = ε(n).

This is Janak's relation, here valid for the hybrid as well. Since I = E(0) − E(1),

I = −∫₀¹ ε(n) dn.

The eigenvalue is the slope at the end n = 1, whereas I is minus the average slope. Integration by parts expresses their mismatch:

∫₀¹ n ε′(n) dn = [n ε(n)]₀¹ − ∫₀¹ ε(n) dn = ε(1) + I = J.

So J is the curvature of E(n), integrated with weight n. Since this weight integrates to ½, J is half the weighted average of the curvature. At a = 0.25, a three-point Gauss quadrature of ε(n) gives I = 8.9554 eV, and the total energies give 8.9552 eV. The two answers thus belong to one curve, and the curve is bent.

**What the curve should look like**

In exact theory at zero temperature, a fractional n describes a statistical mixture: a fraction n of identical, distant copies are radicals and the rest are cations. No other distribution of the electrons over the copies is cheaper as long as successive ionisation energies increase. The energy is then the average

E(n) = n E(1) + (1 − n) E(0),

whose slope is −I for every n between 0 and 1. Straightness therefore implies J = 0.

A parabola shows the size of the departure. Write

E(n) = E(0) − n I − c n(1 − n).

Its slope is −I − c(1 − 2n), which at n = 1 equals −I + c. Hence J = c. At n = ½ the curve lies c/4 below the straight chord between the end points. For a = 0.25 this predicts 2.575/4 = 0.644 eV. The calculated depth is 0.627 eV, so the parabola is good to about 3 per cent there.

**Why the exchange fraction is a suitable handle**

Freeze the orbitals for a moment. The Hartree energy contains the repulsion of the frontier electron with itself, ½ n² U, where U > 0 is the Coulomb integral of |φ|² with itself. The Hartree–Fock exchange energy contains −½ n² U, because K_φφ = U. In the hybrid a fraction a of this cancellation takes place explicitly. With k_x and k_c for the second derivatives of the PBE exchange and correlation energies with respect to n, the frozen-orbital curvature is

E_nn = (1 − a)(U + k_x) + k_c.

Relaxation of the orbitals changes this. Represent it by one coordinate x with the stationarity condition E_x(x, n) = 0, where subscripts on E denote partial derivatives. Differentiating the condition along the curve gives E_xx x′ + E_xn = 0, so x′ = −E_xn/E_xx. The total curvature becomes

ε′(n) = E_nn + E_nx x′ = E_nn − E_nx²/E_xx.

At an energy minimum E_xx > 0, and relaxation bends the curve downwards. The tuned fraction is therefore a compromise: enough upward frozen-orbital curvature is left in the functional to balance, on the weighted average, the downward bending by relaxation.

Two limits make this concrete. First take a = 1 and omit correlation. For any fixed set of orbitals the energy is then linear in n, because the two terms in n² cancel. If the self-consistent solution is the global minimum, E(n) is the lowest of many straight lines at each n. Such an envelope is concave, so ε′ ≤ 0 and J ≤ 0. Second, keep the frontier electron alone, with no others to relax. Its orbital is then an eigenfunction of the bare one-electron operator, E(n) is straight, and J = 0 at a = 1. In Hartree–Fock theory it is the response to the occupation change that makes J negative. With PBE correlation added, neither sign is guaranteed, so J(1) has to be computed. For SiH3 it is −0.653 eV.

**What must be recomputed at each trial fraction**

A tempting shortcut computes I once, at a = 0.25, and adjusts a until −ε equals this stored number. That compares quantities from two different functionals. To see how much it matters, consider how the energies respond to a. The energy is stationary with respect to the orbitals, so again only the explicit dependence counts:

dE/da = E_x^HF − E_x^PBE ≡ D,

evaluated with the self-consistent orbitals. For the ionisation energy this gives

dI/da = D(cation) − D(radical).

The relation can be examined over a finite interval. Averaging D at the def2-SVP root found below and at a = 1, and multiplying by the width of the interval, predicts an energy change of −0.6104 eV for the radical. The direct difference is −0.6104 eV. For the cation the numbers are −0.5819 and −0.5820 eV. The two species change almost equally, so I hardly moves: dI/da is +0.194 eV per unit of a at the root. The slope of J there is −4.336 eV, which leaves

dε/da = −4.336 − 0.194 = −4.530 eV.

Tuning thus acts mainly on the eigenvalue. The reason lies in D as a function of n. Interchanging the order of differentiation gives dε/da = dD/dn at n = 1, while dI/da contains only the difference of D between the end points. The exchange difference is nearly equal in the two integer states, but as a function of n it is steep at n = 1, where the eigenvalue is taken.

With the stored value of I the target would be 8.955 eV instead of 9.083 eV. The eigenvalue would reach it at a fraction smaller by about 0.128/4.530 = 0.028, and a mismatch of about 0.028 × 4.336 = 0.12 eV would remain. The scheme therefore recomputes both charge states at every trial a.

**The search**

If J is continuous on an interval and has opposite signs at its ends, it has a root inside. Continuity requires that the self-consistent solutions follow the same electronic state as a varies. The procedure is:

1. Fix the geometry, basis and integration mesh. Compute J at a = 0.25 and a = 1, and stop if the signs agree.
2. From the two latest points (a₁, J₁) and (a₂, J₂), propose

   a_new = a₂ − J₂ (a₂ − a₁)/(J₂ − J₁).

3. If the proposal lies outside the current bracket, use the midpoint of the bracket instead.
4. Solve radical and cation at a_new, each starting from its previous density matrix. Replace the bracket end at which J has the same sign.
5. Repeat from step 2 until |J| is below 3 × 10⁻⁴ eV. With the slope above, this fixes a to 3 × 10⁻⁴/4.336 ≈ 7 × 10⁻⁵.

The secant rule suits this problem because each evaluation is expensive and J is nearly linear. Let e be the distance of a point from the root, and write J = J′e + ½J″e², with both derivatives taken at the root. Subtracting the root from the secant formula and collecting terms gives

e_new = (e₁J₂ − e₂J₁)/(J₂ − J₁).

In the numerator the terms with J′ cancel, leaving ½J″ e₁e₂(e₂ − e₁). To leading order the denominator is J′(e₂ − e₁). Hence

e_new ≈ (J″/2J′) e₁ e₂.

The new error is proportional to the product of the previous two.

**The silyl radical worked through**

The geometry is the UMP2/def2-SVP minimum with frozen core and threefold symmetry: an Si–H bond of 1.481 Å and an H–Si–H angle of 111.2°. It stays fixed throughout the tuning. In the def2-SVP basis the end points are

a = 0.25: ε = −6.3800 eV, I = 8.9552 eV, J = +2.57525 eV

a = 1.00: ε = −9.7649 eV, I = 9.1119 eV, J = −0.65307 eV.

The signs differ, and the first secant step is

a = 1 − 0.65307 × 0.75/(0.65307 + 2.57525) = 1 − 0.15172 = 0.84828.

There J = +0.00628 eV. The line through this point and a = 1 has slope −(0.00628 + 0.65307)/0.15172 = −4.346 eV. The next proposal is

a = 0.84828 + 0.00628/4.346 = 0.84972,

where J = +0.00002 eV and the search stops. Four pairs of calculations were needed, and no bisection.

The error law accounts for this speed. Measured from the last point, the first three errors are −0.59972, +0.15028 and −0.00144. Their ratio −0.00144/(−0.59972 × 0.15028) = 0.016 estimates J″/2J′. The next error should then be 0.016 × 0.15028 × (−0.00144) ≈ −3 × 10⁻⁶, corresponding to J ≈ +1.5 × 10⁻⁵ eV. This agrees with the residual found, to the digits available.

The root was also recomputed from fresh starting densities with ordinary integer occupations and a spin-restricted cation; the mismatch was +0.00001 eV. J decreases through the first three sampled fractions, which is consistent with a single root between 0.25 and 1 but does not prove it.

In the larger def2-TZVP basis, the search starts from the small-basis root and slope and gives

a* = 0.842, −ε = 9.035 eV, I = 9.035 eV (872 kJ/mol).

The change of basis moves the root by −0.0075 and I by −0.049 eV. Refining the mesh from 13160 to 29088 points, in the smaller basis and at fixed a, moves the root by less than 10⁻⁵ and I by 4 × 10⁻⁵ eV. The basis is therefore the larger of these two numerical errors. The last digits are still not converged: going on to def2-TZVPP moves the root by a further −0.001 and I by −0.005 eV, to about 0.841 and 9.030 eV. These shifts are not a bound on what remains at the basis limit. The complete values are in the numerical output.

**What the condition has not fixed**

At the def2-SVP root the midpoint of E(n) lies only 0.006 eV above the chord, compared with 0.627 eV below it at a = 0.25. The curve is nevertheless not straight. Its slopes at n = 0, ½ and 1 are −8.981, −9.103 and −9.083 eV. The slope first falls and then rises, so curvatures of opposite sign cancel in J.

The cation end measures a different average. Integration by parts with weight 1 − n gives

∫₀¹ (1 − n) ε′(n) dn = −ε(0) + ∫₀¹ ε(n) dn = −[ε(0) + I].

Here ε(0) is the cation's empty frontier eigenvalue. At the root ε(0) + I = −8.981 + 9.083 = +0.10 eV. A scheme that tuned the cation's empty level to −I would therefore find a somewhat different fraction, about 0.82 instead of 0.85 in def2-SVP. One parameter cannot in general satisfy both conditions.

Nor does consistency guarantee accuracy. At the same geometry and in the same def2-SVP basis, CCSD(T) with frozen core gives I = 8.671 eV. This reference has its own errors from the small basis, the frozen core and the truncated excitations. Relative to it, the tuned I is 0.41 eV too high. At a = 0.25 the total-energy difference was 0.28 eV too high, so tuning has made I slightly worse. The eigenvalue has gained: −ε was 2.29 eV too low at a = 0.25 and is now 0.41 eV too high. The size of the remaining gap depends on the basis. From def2-SVP to def2-TZVP, CCSD(T) raises I by 0.08 eV, to 8.750 eV, whereas the tuned I falls by 0.05 eV. In def2-TZVP the tuned I is thus about 0.3 eV too high (9.035 − 8.750 = 0.285 eV). This is not a converged difference, since the correlated reference still rises with the basis.

One could instead tune −ε to the CCSD(T) value. By the slope of ε this needs a fraction smaller by 0.413/4.530 = 0.091, hence a ≈ 0.76. A mismatch J of about 0.091 × 4.336 ≈ 0.4 eV would then return. With the basis shifts above, the fraction would be about 0.78 and the mismatch about 0.3 eV. The choice depends on use. Matching the reference serves a single level, whereas J = 0 serves calculations that combine eigenvalues with total energies of several charge states.

**From the molecule to the interface**

A tuned fraction of 0.84 is far above the 0.25 of the standard PBE0 hybrid, and it should not be carried into a silicon or oxide calculation without further thought. In a real interface defect the silicon atom is bonded to silicon or oxygen instead of hydrogen, and the surrounding solid polarises when the electron leaves. This polarisation can be sized by placing the final charge e in a spherical cavity of radius R inside a medium of relative permittivity κ. The field outside the cavity is e/(4πε₀r²) without the medium and κ times smaller with it. The electric displacement is fixed by the charge, so the energy density, half the product of field and displacement, is also κ times smaller. The field energy is therefore lowered by

ΔI = (1 − 1/κ) ∫_R^∞ ½ε₀ [e/(4πε₀r²)]² 4πr² dr = (1 − 1/κ) e²/(8πε₀R).

With a round R = 0.2 nm the prefactor e²/(8πε₀R) is 3.60 eV. Rough high-frequency permittivities of 2.1 for SiO2 and 12 for silicon then give reductions of 1.9 and 3.3 eV. The cavity radius is comparable to a bond length, and an interface has a different medium on each side, so these are orders of magnitude only. They exceed the basis and mesh shifts measured above.

Screening also changes the fraction itself. At large distance the exchange term of a global hybrid acts as −a/r, whereas a charge in a dielectric interacts as −1/(κr). Matching the two suggests a ≈ 0.48 for SiO2 and 0.08 for silicon. In silicon the molecular value would overstate the long-range exchange about tenfold. No single fraction suits both sides of the interface by this argument.

The atoms move as well. The silyl cation becomes planar, and in UMP2/def2-SVP this lowers its energy by 0.79 eV (0.78 eV in def2-TZVP, starting from the same radical geometry). The tuning condition rightly leaves this out, since an eigenvalue refers to fixed nuclei. A thermal charge-transition level must include it.

The same search can be applied to a defect inside its host, under conditions. The frontier orbital must be localised: if it spreads over the whole simulation cell, U becomes small, E(n) loses much of its curvature, and J no longer determines a sharply. Both the charged total energy and the eigenvalue must be corrected for the finite cell. An uncorrected error δJ moves the root by δJ/|J′|; with the molecular slope, 0.1 eV moves it by 0.023, and a flatter J(a) would make the displacement larger. Finally, the occupied level must remain the same defect state at every trial fraction. If it crosses a band edge or changes its character, J can jump, and a change of sign no longer proves that a root exists.

Numbers as computed

```
Si-H bond length (UMP2/def2-SVP): 1.4809 angstrom
H-Si-H angle (UMP2/def2-SVP): 111.24 degree
stopping tolerance on |J|: 3.0e-04 eV
def2-SVP search:  a, eps (eV), I (eV), J (eV)
  0.25000  -6.3800  8.9552  +2.57525
  1.00000  -9.7649  9.1119  -0.65307
  0.84828  -9.0769  9.0832  +0.00628
  0.84972  -9.0834  9.0834  +0.00002
slope dJ/da at the root (def2-SVP): -4.336 eV
a=0.25: I from integral of eps(n): 8.9554 eV
a=0.25: I from total energies: 8.9552 eV
a=0.25: E(n=1/2) minus chord: -0.6268 eV
root:   E(n=1/2) minus chord: +0.0064 eV
root: eps at n=0, 1/2, 1: -8.9813, -9.1027, -9.0834 eV
radical: E(a=1)-E(root), integrated / direct: -0.6104 / -0.6104 eV
cation: E(a=1)-E(root), integrated / direct: -0.5819 / -0.5820 eV
dI/da at the root (def2-SVP): +0.1936 eV
J at the root, recomputed from scratch: +0.00001 eV
mesh points, working / fine: 13160 / 29088
shift of root, finer mesh: -0.000000
shift of I, finer mesh: +0.000041 eV
basis functions, SVP / TZVP: 33 / 55
tuned exchange fraction (def2-TZVP): 0.8423
eps at the root (def2-TZVP): -9.0347 eV
I at the root (def2-TZVP): 9.0350 eV
I at the root (def2-TZVP): 871.7 kJ/mol
remaining J (def2-TZVP): +0.00029 eV
shift of root, SVP to TZVP: -0.0075
shift of I, SVP to TZVP: -0.0485 eV
I from CCSD(T)/def2-SVP, frozen core: 8.6706 eV
tuned I minus CCSD(T), def2-SVP: +0.4128 eV
planar cation bond length (UMP2): 1.4638 angstrom
cation relaxation energy (UMP2): 0.7894 eV
Born cavity radius (round value): 0.20 nm
SiO2: rough permittivity 2.1, inverse 0.476, Born lowering of I 1.89 eV
Si: rough permittivity 12.0, inverse 0.083, Born lowering of I 3.30 eV
```
